# Why 180-degree ferroelectric switching leaves the spontaneous strain unchanged: a program that tests the result

```python
"""
Result under test: with a centrosymmetric parent phase and polarization as the
only order parameter, reversal P -> -P leaves the zero-field strain unchanged. Strain loops come from the sign change of the
piezoelectric response and from intermediate states that are not 180-degree states.

Symbols: P polarization, E field along z, stress along z, x3 strain along z,
Ps spontaneous polarization, Q11 and Q12 electrostrictive coefficients,
a, b, c Landau coefficients, chi susceptibility dP/dE in F/m, d33 = dx3/dE.
Up/down domains have P along +z/-z; a-domains have P along x.
All material parameters are round model values.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq, least_squares, root

# ---------- Symmetry test on an ion in an elastic cage ----------
def cage_strain(bonds, shift):
    """Relax all strain components for an ion displaced by shift along z.
    Bonds are Morse springs of unit length and unit stiffness."""
    displacement = np.array([0.0, 0.0, shift])

    def matrix(v):
        return np.array([[v[0], v[3], v[4]],
                         [v[3], v[1], v[5]],
                         [v[4], v[5], v[2]]])

    def residuals(v):
        e = matrix(v)
        lengths = np.linalg.norm(bonds @ (np.eye(3) + e) - displacement, axis=1)
        springs = (1 - np.exp(-2 * (lengths - 1))) / 2
        return np.concatenate([springs, np.sqrt(10.0) * e.ravel()])

    fit = least_squares(residuals, np.zeros(6), jac="3-point",
                        xtol=1e-15, ftol=1e-15, gtol=1e-15)
    return matrix(fit.x)

octahedron = np.vstack([np.eye(3), -np.eye(3)])
tetrahedron = np.array([[1, 1, 1], [-1, -1, 1],
                        [-1, 1, -1], [1, -1, -1]]) / np.sqrt(3)
oct_up, oct_down = cage_strain(octahedron, 0.1), cage_strain(octahedron, -0.1)
oct_half = cage_strain(octahedron, 0.05)
tet_up, tet_down = cage_strain(tetrahedron, 0.1), cage_strain(tetrahedron, -0.1)
cage_ratio = oct_up[2, 2] / oct_half[2, 2]
assert np.allclose(oct_up, oct_down, atol=1e-7)
assert oct_up[2, 2] > 1e-3
assert abs(cage_ratio - 4) < 0.2      # higher even powers give a small deviation
assert abs(tet_up[0, 1]) > 1e-3
assert abs(tet_up[0, 1] + tet_down[0, 1]) < 1e-7

# ---------- Landau model ----------
Ps, a = 0.3, 2.5e8
b = a / Ps**2
c = 1.5 * b
Q11, Q12 = 0.1, -0.04
Ec, Emax = 1.0e6, 2.0e6
modulus = 1.0e11

p1, p2, p3, field, stress = sp.symbols("p1 p2 p3 field stress", real=True)
pv = (p1, p2, p3)
gibbs = (-a / 2 * sum(p**2 for p in pv) + b / 4 * sum(p**4 for p in pv)
         + c / 2 * (p1**2 * p2**2 + p2**2 * p3**2 + p1**2 * p3**2)
         - field * p3 - stress * (Q11 * p3**2 + Q12 * (p1**2 + p2**2)))
args = (p1, p2, p3, field, stress)
energy = sp.lambdify(args, gibbs, "numpy")
gradient = sp.lambdify(args, [sp.diff(gibbs, p) for p in pv], "numpy")
hessian = sp.lambdify(args, sp.hessian(gibbs, pv), "numpy")

UP, DOWN, SIDE = (0, 0, Ps), (0, 0, -Ps), (Ps, 0, 0)

def relax(E, s, start):
    """Newton search for the local minimum belonging to a domain state."""
    P = np.array(start, dtype=float)
    for _ in range(30):
        H = np.array(hessian(*P, E, s), dtype=float)
        P = P - np.linalg.solve(H, np.array(gradient(*P, E, s), dtype=float))
    H = np.array(hessian(*P, E, s), dtype=float)
    assert np.linalg.eigvalsh(H)[0] > 0
    return P

def strain(E, start):
    """Strain from its definition: minus the stress derivative of minimum G."""
    h = 1e6
    g_plus = energy(*relax(E, h, start), E, h)
    g_minus = energy(*relax(E, -h, start), E, -h)
    return -(g_plus - g_minus) / (2 * h)

xs = strain(0, UP)
xa = strain(0, SIDE)
assert abs(relax(0, 0, (0, 0, 0.8 * Ps))[2] - Ps) < 1e-10
assert abs(xs - Q11 * Ps**2) < 1e-10
assert abs(xa - Q12 * Ps**2) < 1e-10
assert abs(strain(0, DOWN) - xs) < 1e-12

# Susceptibilities and piezoelectric response by finite differences
step = 1e5
chi33 = (relax(step, 0, UP)[2] - relax(-step, 0, UP)[2]) / (2 * step)
chi11 = (relax(step, 0, SIDE)[2] - relax(-step, 0, SIDE)[2]) / (2 * step)
d_up = (strain(step, UP) - strain(-step, UP)) / (2 * step)
d_down = (strain(step, DOWN) - strain(-step, DOWN)) / (2 * step)
d_side = (strain(step, SIDE) - strain(-step, SIDE)) / (2 * step)
d_formula = 2 * Q11 * Ps / (2 * a)
assert abs(chi33 * 2 * a - 1) < 1e-4
assert abs(chi11 * a * (c / b - 1) - 1) < 1e-4
assert abs(d_up / d_formula - 1) < 1e-4
assert abs(d_down / d_formula + 1) < 1e-4
assert abs(d_side) < 1e-5 * d_formula
second = (strain(Ec, UP) + strain(-Ec, UP) - 2 * xs) / (2 * Ec**2)
second_formula = -2 * Q11 / (2 * a)**2
assert abs(second / second_formula - 1) < 0.01

# ---------- Two glued 180-degree domains with internal stress ----------
up_share, glue_field = 0.7, 1e5

def glued_balance(v):
    """Electrical equilibrium of both domains and zero total force.
    v holds both polarizations over Ps and common strain over Q11*Ps**2."""
    P = Ps * v[:2]
    x = Q11 * Ps**2 * v[2]
    local_stress = modulus * (x - Q11 * P**2)
    electric = (-a * P + b * P**3 - 2 * Q11 * P * local_stress
                - glue_field) / (a * Ps)
    force = up_share * local_stress[0] + (1 - up_share) * local_stress[1]
    return [electric[0], electric[1], force / (modulus * Q11 * Ps**2)]

glued = root(glued_balance, [1.0, -1.0, 1.0], tol=1e-13)
assert np.max(np.abs(glued_balance(glued.x))) < 1e-11
glued_change = Q11 * Ps**2 * (glued.x[2] - 1)
glued_formula = (2 * up_share - 1) * d_formula * glue_field
assert abs(glued_change / glued_formula - 1) < 0.01   # quadratic terms remain

# ---------- States along the strain loop ----------
def mixture(E, up, down, side):
    """Change of mean strain from xs, and mean polarization along z."""
    shares = np.array([up, down, side])
    states = (UP, DOWN, SIDE)
    x = sum(w * strain(E, s) for w, s in zip(shares, states))
    P = sum(w * relax(E, 0, s)[2] for w, s in zip(shares, states))
    return x - xs, P

top, _ = mixture(Emax, 1, 0, 0)
before, _ = mixture(-Ec, 1, 0, 0)
half, P_half = mixture(-Ec, 0.5, 0.5, 0)
side_share = 0.10
mixed, _ = mixture(-Ec, 0.45, 0.45, side_share)
after, _ = mixture(-Ec, 0, 1, 0)
bottom, _ = mixture(-Emax, 0, 1, 0)
returned, _ = mixture(0, 0, 1, 0)
delta = (Q11 - Q12) * Ps**2
wrong = Q11 * P_half**2 - xs
matching_share = d_formula * Ec / delta
assert abs((after - before) / (2 * d_formula * Ec) - 1) < 1e-3
assert abs(top - bottom) < 1e-11
assert abs(mixed / (-side_share * delta) - 1) < 1e-3
assert abs(half) < 0.01 * d_formula * Ec
assert abs(wrong) > 1000 * abs(half)
# Unequal up/down shares test the full linear law for the mean strain
uneven, _ = mixture(-Ec, 0.2, 0.7, 0.1)
uneven_formula = (0.2 - 0.7) * d_formula * (-Ec) - 0.1 * delta
assert abs(uneven / uneven_formula - 1) < 2e-3

# ---------- Stability limit of uniform reversal ----------
def axial_polarization(E):
    roots = np.roots([b, 0, -a, -E])
    return max(r.real for r in roots if abs(r.imag) < 1e-8)

def lowest_mode(E):
    H = np.array(hessian(0, 0, axial_polarization(E), E, 0), dtype=float)
    return np.linalg.eigh(H)

E_rot = brentq(lambda E: lowest_mode(E)[0][0], -25e6, 0)
P_rot = axial_polarization(E_rot)
mode = lowest_mode(E_rot)[1][:, 0]
assert abs(mode[2]) < 1e-6            # the unstable direction is sideways
assert abs(P_rot / np.sqrt(a / c) - 1) < 1e-6
assert abs(-E_rot / (a * np.sqrt(a / c) * (1 - b / c)) - 1) < 1e-6
P_axial = brentq(lambda P: hessian(0, 0, P, 0, 0)[2][2], 0.01, Ps)
E_axial = gradient(0, 0, P_axial, 0, 0)[2]
assert abs(E_axial) > abs(E_rot)
rotation_change = Q11 * P_rot**2 - xs

# ---------- Printed numbers ----------
print("CAGE TEST (ion shift 0.1 bond length)")
print(f"octahedron, shift up: zz strain = {oct_up[2, 2]:.6f}")
print(f"octahedron, shift down: zz strain = {oct_down[2, 2]:.6f}")
print(f"octahedron, shift up: xx strain = {oct_up[0, 0]:.6f}")
print(f"zz strain ratio, shift 0.1 to 0.05 = {cage_ratio:.3f}")
print(f"tetrahedron, shift up: xy strain = {tet_up[0, 1]:.6f}")
print(f"tetrahedron, shift down: xy strain = {tet_down[0, 1]:.6f}")
print("MODEL INPUTS")
print(f"Ps = {Ps:.2f} C/m^2")
print(f"a = {a:.3e} V m/C")
print(f"b = {b:.4e} V m^5/C^3")
print(f"c/b = {c / b:.2f}")
print(f"Q11 = {Q11:.3f} m^4/C^2")
print(f"Q12 = {Q12:.3f} m^4/C^2")
print(f"switching field Ec = {Ec / 1e6:.1f} MV/m")
print(f"maximum field = {Emax / 1e6:.1f} MV/m")
print("SINGLE-DOMAIN RESULTS")
print(f"spontaneous x3, up domain = {100 * xs:.4f} %")
print(f"spontaneous x3, down domain = {100 * strain(0, DOWN):.4f} %")
print(f"spontaneous x3, a-domain = {100 * xa:.4f} %")
print(f"difference Delta = {100 * delta:.4f} %")
print(f"chi33 = {chi33:.4e} F/m")
print(f"chi33/epsilon0 = {chi33 / epsilon_0:.1f}")
print(f"chi11/epsilon0 = {chi11 / epsilon_0:.1f}")
print(f"d33, up domain = {d_up * 1e12:.2f} pm/V")
print(f"d33, down domain = {d_down * 1e12:.2f} pm/V")
print(f"second-order coefficient = {second:.3e} m^2/V^2")
print("GLUED 180-DEGREE DOMAINS")
print(f"up share = {up_share:.2f}, field = {glue_field / 1e6:.2f} MV/m")
print(f"Young modulus at fixed P = {modulus / 1e9:.0f} GPa")
print(f"strain change, full solution = {glued_change * 1e6:.4f} ppm")
print(f"strain change, linear law = {glued_formula * 1e6:.4f} ppm")
print("LOOP: STRAIN CHANGE FROM xs")
print(f"+2 MV/m, up = {100 * top:.5f} %")
print(f"-1 MV/m, before switching = {100 * before:.5f} %")
print(f"-1 MV/m, half up and half down = {100 * half:.5f} %")
print(f"-1 MV/m, 45% up, 45% down, 10% a = {100 * mixed:.5f} %")
print(f"-1 MV/m, after switching = {100 * after:.5f} %")
print(f"-2 MV/m, down = {100 * bottom:.5f} %")
print(f"0 MV/m, down = {abs(100 * returned):.5f} % (magnitude)")
print(f"jump at -1 MV/m = {100 * (after - before):.5f} %")
print(f"-1 MV/m, 20% up, 70% down, 10% a = {100 * uneven:.5f} %")
print(f"mean P, half up and half down = {P_half:.5f} C/m^2")
print(f"mistaken change from mean P = {100 * wrong:.5f} %")
print(f"a-domain share matching d33*Ec = {100 * matching_share:.3f} %")
print("UNIFORM REVERSAL")
print(f"field where rotation starts = {E_rot / 1e6:.3f} MV/m")
print(f"P3 where rotation starts = {P_rot:.4f} C/m^2")
print(f"strain change there = {100 * rotation_change:.4f} %")
print(f"axial stability limit = {E_axial / 1e6:.3f} MV/m")
print("success")
```

Output:

```
CAGE TEST (ion shift 0.1 bond length)
octahedron, shift up: zz strain = 0.004979
octahedron, shift down: zz strain = 0.004979
octahedron, shift up: xx strain = -0.000820
zz strain ratio, shift 0.1 to 0.05 = 3.988
tetrahedron, shift up: xy strain = 0.006993
tetrahedron, shift down: xy strain = -0.006993
MODEL INPUTS
Ps = 0.30 C/m^2
a = 2.500e+08 V m/C
b = 2.7778e+09 V m^5/C^3
c/b = 1.50
Q11 = 0.100 m^4/C^2
Q12 = -0.040 m^4/C^2
switching field Ec = 1.0 MV/m
maximum field = 2.0 MV/m
SINGLE-DOMAIN RESULTS
spontaneous x3, up domain = 0.9000 %
spontaneous x3, down domain = 0.9000 %
spontaneous x3, a-domain = -0.3600 %
difference Delta = 1.2600 %
chi33 = 2.0000e-09 F/m
chi33/epsilon0 = 225.9
chi11/epsilon0 = 903.5
d33, up domain = 120.00 pm/V
d33, down domain = -120.00 pm/V
second-order coefficient = -8.003e-19 m^2/V^2
GLUED 180-DEGREE DOMAINS
up share = 0.70, field = 0.10 MV/m
Young modulus at fixed P = 100 GPa
strain change, full solution = 4.7948 ppm
strain change, linear law = 4.8000 ppm
LOOP: STRAIN CHANGE FROM xs
+2 MV/m, up = 0.02369 %
-1 MV/m, before switching = -0.01208 %
-1 MV/m, half up and half down = -0.00008 %
-1 MV/m, 45% up, 45% down, 10% a = -0.12597 %
-1 MV/m, after switching = 0.01192 %
-2 MV/m, down = 0.02369 %
0 MV/m, down = 0.00000 % (magnitude)
jump at -1 MV/m = 0.02400 %
-1 MV/m, 20% up, 70% down, 10% a = -0.11997 %
mean P, half up and half down = -0.00200 C/m^2
mistaken change from mean P = -0.89996 %
a-domain share matching d33*Ec = 0.952 %
UNIFORM REVERSAL
field where rotation starts = -20.412 MV/m
P3 where rotation starts = 0.2449 C/m^2
strain change there = -0.3000 %
axial stability limit = -28.868 MV/m
success
```
